# Voltage swing of a floating plate under a pulsed ioniser

## The plate and the question

**Lecturer:** Your floating plate monitor stands close to the emitter of a pulsed ioniser. We want the peak voltage of the plate once its cycle has settled. Which model do you use?

**Student:** The plate has capacitance $C$ to earth, and I measure its voltage $V$ against earth. The ioniser sends positive ions for half a period $T$ and negative ions for the other half. I take the current into the plate as $G(V_s-V)$ in the positive half and $G(-V_s-V)$ in the negative half, with the same constant $G$ in both.

**Lecturer:** Then $V_s$ is the magnitude of the voltage at which the current would vanish. We also assume that the polarity switches instantly, that no other current reaches the plate, and that the emitter's own field adds nothing to $V$. The charge on the plate is then $Q=CV$. With $\tau=C/G$ we have

$$\tau\frac{dV}{dt}=s(t)-V,\qquad s(t)=\begin{cases}+V_s, & 0<t<T/2\\ -V_s, & T/2<t<T\end{cases}$$

and $s$ repeats with period $T$.

**Student:** For the numbers, the period is $T=$ 2 s and the capacitance is $C=$ 20 pF. For the position close to the emitter I assume $V_s=$ 150 V and $\tau=$ 0.4 s.

**Lecturer:** So the voltages we compute belong to this model plate. I call the largest $|V|$ in the settled cycle the peak $V_p$, and the difference between the highest and the lowest voltage the swing.

## A wrong attempt

**Lecturer:** The attempt on your sheet is wrong, and its answer is wrong too. Read it out line by line, so that we can find the place.

**Student:** Under protest. Here it is.

> **Wrong attempt**
>
> **Line 1.** In the settled cycle $V(T)=V(0)$, so the integral of $dV/dt$ over one period is zero.
>
> **Line 2.** Integrating the rate equation over one period therefore gives $\int_0^T V\,dt=\int_0^T s\,dt$.
>
> **Line 3.** The two halves of $s$ cancel, so the time average of $V$ is zero.
>
> **Line 4.** Since the average is zero, the voltage stays close to zero at every instant.
>
> **Wrong answer.** $V_p\approx 0$ V, and the plate has practically no swing.

## The symptom

**Student:** I still don't see what is wrong. The average really is zero.

**Lecturer:** It is. Now put your answer back into the rate equation. If $V$ is close to zero throughout the positive half, what is the slope?

**Student:** Close to $V_s/\tau$, which is 375 V/s.

**Lecturer:** And how far does the plate climb at that slope in half a period?

**Student:** By $V_sT/(2\tau)$, which is 375 V. That is more than the whole distance from $-V_s$ to $+V_s$.

**Lecturer:** That is the symptom. A voltage that stays close to zero would have to climb by more than $2V_s$ in every positive half.

**Student:** You are reading "close to zero" too strictly. Suppose I meant a modest voltage, small enough to ignore.

**Lecturer:** Then let us find out how modest it can be, without solving the equation. In the settled cycle $V\le V_p$, so the slope in the positive half is at least $(V_s-V_p)/\tau$. The rise over that half is at least $(V_s-V_p)T/(2\tau)$. How large can the rise be?

**Student:** Both ends lie between $-V_p$ and $+V_p$, so it is at most $2V_p$.

**Lecturer:** Put the two together, and write $x=T/(4\tau)$.

**Student:** That gives $2V_p\ge 2x(V_s-V_p)$, and so

$$V_p\ge \frac{x}{1+x}\,V_s .$$

Here $x=$ 1.25, and the bound is 83.3 V.

**Lecturer:** So the peak is at least that large, whatever the detailed shape of $V(t)$. Your answer of zero contradicts the equation it came from.

## The faulty line

**Student:** Then one of my integrals must be wrong.

**Lecturer:** Lines 1 to 3 are correct. Line 4 is the faulty one. It passes from a statement about an integral to a statement about every instant, and nothing in lines 1 to 3 supports that step.

**Student:** But if the average is zero, the voltage can't be large for long.

**Lecturer:** Look at $s(t)$ in your own line 3. What is its average, and what is its magnitude?

**Student:** Its average is zero. Its magnitude is $V_s$ in both halves.

**Lecturer:** So $s$ has zero average and is never small. Your line 4, applied to $s$, would say that $V_s$ is close to zero.

**Student:** Fine, but $V$ is continuous and $s$ jumps. Doesn't continuity rescue me?

**Lecturer:** It gives you one thing. A continuous voltage with zero average must pass through zero somewhere in the period, because otherwise it would keep one sign and its integral would not vanish. That fixes a value at some instant and sets no limit on the values at the others.

## The mended derivation

**Student:** Then I need the voltage itself. In the positive half I start from some value $a$ at $t=0$. The solution is

$$V(t)=V_s-(V_s-a)\,e^{-t/\tau}.$$

**Lecturer:** Call the value at the end of the positive half $b$, and write $q=e^{-T/(2\tau)}$.

**Student:** Then $b=V_s-(V_s-a)q$. In the negative half the plate starts from $b$ and relaxes towards $-V_s$. After that half it has to be back at $a$, so $a=-V_s+(V_s+b)q$.

**Lecturer:** Sort the two conditions.

**Student:**

$$b-qa=V_s(1-q),\qquad a-qb=-V_s(1-q).$$

I would now set $a=-b$ by symmetry, but you will ask me to prove it.

**Lecturer:** Add the two equations.

**Student:** The right-hand sides cancel, and $(1-q)(a+b)=0$ remains. Since $q<1$, it follows that $a=-b$. The first equation then becomes $b(1+q)=V_s(1-q)$.

**Lecturer:** Are the extremes of the voltage at the switching instants?

**Student:** From $b=V_s(1-q)/(1+q)$ I see that $0<b<V_s$. The plate starts the positive half at $-b$, below $V_s$, and it relaxes towards $V_s$ without reaching it. So the slope stays positive, and $V$ rises from $-b$ to $b$. In the negative half it falls from $b$ to $-b$. The peak is therefore $V_p=b$.

**Lecturer:** Multiply the numerator and the denominator by $e^{T/(4\tau)}$.

**Student:**

$$V_p=V_s\,\frac{1-e^{-T/(2\tau)}}{1+e^{-T/(2\tau)}}
=V_s\,\frac{e^{x}-e^{-x}}{e^{x}+e^{-x}}
=V_s\tanh\frac{T}{4\tau}.$$

**Lecturer:** That is the mended result. The swing from the lowest to the highest voltage is $2V_p$.

**Student:** You have assumed that the plate settles at all. Mine starts uncharged.

**Lecturer:** Take any solution and subtract the periodic one. The source $s(t)$ drops out, and the difference $D$ obeys $\tau\,dD/dt=-D$. What happens to $D$ in one period?

**Student:** It shrinks by the factor $e^{-T/\tau}$, here 0.00674. So every starting voltage leads to the same cycle.

**Lecturer:** And what is the first peak of your uncharged plate, if the positive half comes first?

**Student:** With $a=0$ it is $V_s(1-q)$, or 138 V. That is larger than the settled peak by the factor $1+q$. So the start is worse than the settled cycle.

## The zero average, recovered

**Student:** I want my correct lines back. Does the new solution still have zero average?

**Lecturer:** Integrate the rate equation over the positive half alone. The voltage rises by $2V_p$ there.

**Student:** Then $2V_p\tau=V_sT/2-\int_0^{T/2}V\,dt$. Dividing by $T/2$ gives the average over the positive half,

$$m=V_s-\frac{4\tau}{T}V_p=V_s\left(1-\frac{\tanh x}{x}\right).$$

In the negative half the voltage runs through the same values with the opposite sign, so the average there is $-m$. The sum is zero, as line 3 says.

**Lecturer:** The zero is a cancellation between two halves, each with an average of magnitude 48.2 V. Now find a measure in which nothing cancels. Multiply the rate equation by $V$ and average over a period.

**Student:** The left side is $\tau$ times the derivative of $V^2/2$, which averages to zero in the settled cycle. So the average of $V^2$ equals the average of $sV$. In the positive half $sV$ averages to $V_sm$, and in the negative half to $(-V_s)(-m)$, which is the same. Hence

$$V_{\mathrm{rms}}=\sqrt{V_sm}=V_s\sqrt{1-\frac{\tanh x}{x}} .$$

**Lecturer:** For your plate that is 85.0 V. A root mean square of zero would have justified line 4 for a continuous voltage. An average of zero does not.

**Student:** And the zero that continuity promised me?

**Lecturer:** Set $V=0$ in the positive half, with $a=-V_p$.

**Student:** $V_s=(V_s+V_p)e^{-t_0/\tau}$, so $t_0=\tau\ln(1+V_p/V_s)$. The plate passes through zero 0.246 s after the switch to positive ions and then keeps climbing.

## The size of the error

**Lecturer:** Now state the error for the plate close to the emitter.

**Student:** The mended peak is

$$V_p=V_s\tanh\frac{T}{4\tau},$$

which is 127 V, and the swing is 254 V. My wrong answer was zero. So I was too low by 127 V in the peak and by 254 V in the swing. I missed the whole of the effect.

**Lecturer:** Express it as charge as well.

**Student:** At a switching instant the plate holds a charge of magnitude $CV_p$, which is 2.54 nC. The wrong answer puts that charge at zero.

**Student:** One more objection. Suppose the display of my monitor shows the average over one full period. It reads zero. Shouldn't I trust the instrument?

**Lecturer:** Trust it for what it reports. To see how little that says about the peak, take a second model plate with the same $V_s$ and $T$ and an assumed relaxation time of 4 s. Work out both.

**Student:**

| Quantity | Plate close to the emitter | Second plate |
|---|---|---|
| $\tau$ in s | 0.4 | 4 |
| $T/(4\tau)$ | 1.25 | 0.125 |
| Average over a period in V | 0 | 0 |
| Peak $V_p$ in V | 127 | 18.7 |
| Swing $2V_p$ in V | 254 | 37.3 |
| Root mean square in V | 85.0 | 10.8 |

The display would show the same zero for both plates, although their peaks differ by a factor of 6.82.

**Lecturer:** So the reading can't tell them apart. What does make the peak small?

**Student:** The ratio $T/(4\tau)$. The slope of $\tanh x$ is $1/\cosh^2x$, which is below 1 for $x>0$, so $\tanh x<x$ and

$$V_p<\frac{V_sT}{4\tau}.$$

If the period is short compared with $4\tau$, the peak is small compared with $V_s$. My conclusion would then hold, but for a reason that my line 4 never mentions.

**Lecturer:** Use that for your plate. Let the permitted peak be $V_{\mathrm{lim}}=$ 25 V, and assume that $V_s$ and $\tau$ stay the same when the period changes.

**Student:** Since $\tanh$ increases with its argument, the condition $V_p\le V_{\mathrm{lim}}$ means

$$T\le 4\tau\,\operatorname{artanh}\frac{V_{\mathrm{lim}}}{V_s},$$

provided $V_{\mathrm{lim}}<V_s$. That is 0.269 s, and my period is longer. By my wrong attempt every period would have passed.

**Lecturer:** Then rewrite line 4.

**Student:** "The average of $V$ is zero, so the positive and negative areas under $V(t)$ are equal. The peak follows from the voltages at the switching instants, and it is $V_s\tanh(T/(4\tau))$."